# Multimode Raman overlaps and the signs of the displacements

## Statement

Assume one resonant electronic state, a constant transition dipole, zero temperature, and separable harmonic modes with the same frequencies $\omega_k$ in both states. The dimensionless coordinate $q_k=(a_k+a_k^\dagger)/\sqrt2$ has its equilibrium at 0 in the ground state and at $\Delta_k$ in the excited state; $S_k=\Delta_k^2/2$. Energies count from the initial level, and $E_{00}$ is the 0–0 energy.

The initial vibrational state, propagated on the excited surface, overlaps the ground-surface level $\mathbf n=(n_1,n_2,\dots)$ as

$$\langle\mathbf n|0(t)\rangle=e^{-iE_{00}t/\hbar}\prod_k\frac{\left[\Delta_k(1-e^{-i\omega_kt})/\sqrt2\right]^{n_k}}{\sqrt{n_k!}}\,e^{-S_k(1-e^{-i\omega_kt})}.\tag{1}$$

At photon energy $E_L$ and damping energy $\Gamma>0$, the resonant Raman intensity is proportional to $E_L(E_L-\sum_kn_k\hbar\omega_k)^3|A_{\mathbf n}|^2$, with

$$A_{\mathbf n}=\frac i\hbar\int_0^\infty\langle\mathbf n|0(t)\rangle\,e^{(iE_L-\Gamma)t/\hbar}\,dt.\tag{2}$$

Every displaced mode shapes every excitation profile, but no intensity depends on the sign of any $\Delta_k$. For bond lengths $r_b$ linear in the coordinates,

$$\delta r_b=\sum_kL_{bk}\Delta_k,\qquad L_{bk}=\partial r_b/\partial q_k,\tag{3}$$

the intensities therefore leave the sign of each term open.

## A wrong attempt

**The following inference is wrong.** A two-mode model stands in for the $^1L_a$ state of anthracene. All its parameters are assumed, and the results are the model's. A and B label two bonds.

| Mode $k$ | Wavenumber (cm⁻¹) | $\Delta_k$ | $L_{Ak}$ (pm) | $L_{Bk}$ (pm) |
|---|---|---|---|---|
| 1 | 1400 | 1.2 | 2.0 | −0.5 |
| 2 | 390 | −0.8 | 1.0 | 1.5 |

The attempt seeks the geometry from the profiles and the $L_{bk}$, without knowing the $\Delta_k$.

1. The profiles are reproduced by $S_1$ = 0.72 and $S_2$ = 0.32.
2. Hence $\Delta_k=\sqrt{2S_k}$, giving 1.2 and 0.80.
3. Equation (3) yields $\delta r_A$ = 3.2 pm and $\delta r_B$ = 0.6 pm: both bonds lengthen (**wrong**).

## The symptom

Reverse the axis of mode 1, $q_1\to-q_1$. Each $L_{b1}$ changes sign while $S_1$ stays fixed. The same steps now give $\delta r_A$ = -1.6 pm, a contraction. A bond length cannot depend on the choice of an axis.

## The faulty line

Step 2 must read $\Delta_k=\pm\sqrt{2S_k}$, with an independent sign for each mode.

## Mended derivation

For one mode, put $\lambda=\Delta/\sqrt2$. Apart from $E_{00}$, the excited-state Hamiltonian is $\hbar\omega(a^\dagger-\lambda)(a-\lambda)$. Insert $c(t)\,e^{z(t)a^\dagger}|0\rangle$, an eigenstate of $a$ with eigenvalue $z$, into the Schrödinger equation. Matching the terms with and without $a^\dagger$ gives

$$i\dot z=\omega(z-\lambda),\qquad i\dot c/c=\omega\lambda(\lambda-z).$$

With $z(0)=0$ and $c(0)=1$,

$$z=\lambda(1-e^{-i\omega t}),\qquad c=\exp[-\lambda^2(1-e^{-i\omega t})].$$

Projection on $\langle n|$ gives $cz^n/\sqrt{n!}$. Multiplying over the separable modes and restoring the electronic phase proves (1) for fundamentals, overtones and combinations.

The factor $c$ remains when $n_k=0$, so every displaced mode enters every profile. Replacing $\Delta_k$ by $-\Delta_k$ leaves $c$ unchanged and multiplies $A_{\mathbf n}$ by $(-1)^{n_k}$, which drops out of $|A_{\mathbf n}|^2$. With $N$ displaced modes, $2^N$ geometries thus share the same intensities:

$$\delta r_b=\sum_k\sigma_kL_{bk}\sqrt{2S_k},\qquad\sigma_k=\pm1.$$

Reversing an axis permutes these candidates and leaves the set unchanged.

## Size of the error

| $(\sigma_1,\sigma_2)$ | $\delta r_A$ (pm) | $\delta r_B$ (pm) |
|---|---|---|
| $(+,+)$, the attempt | 3.2 | 0.6 |
| $(+,-)$, the model's geometry | 1.6 | -1.8 |
| $(-,+)$ | -1.6 | 1.8 |
| $(-,-)$ | -3.2 | -0.6 |

At $E_L=E_{00}$ and an assumed $\Gamma/hc$ = 400 cm⁻¹, the combination-to-fundamental ratio $|A_{(1,1)}/A_{(1,0)}|^2$ is 0.144 for the attempt and 0.144 for the model's geometry. Yet the attempt errs by $2L_{b2}|\Delta_2|$: 1.6 pm for bond A and 2.4 pm for bond B. It overstates the extension of A by a factor of 2.0 and turns the contraction of B into an extension.